# Contact angle and wetting transition in the Cahn square-gradient model

Two coexisting liquids meet a flat wall that attracts one of them. The derivation gives the contact angle and the temperature at which the attracted liquid spreads into a continuous layer.

## 1. Premises and conventions

1. The order parameter $\phi$ is a scaled composition. The coexisting bulk liquids have $\phi=+1$ and $\phi=-1$.
2. The excess free-energy density over bulk coexistence is
$$f=W(\phi)+\frac{\kappa}{2}(\nabla\phi)^2,\qquad W=A(\phi^2-1)^2,\qquad A,\kappa>0 .$$
3. The wall at $z=0$ adds the energy $-h\phi_s$ per area, where $\phi_s=\phi(0)$. Take $h\ge 0$, so that the wall favours the $+$ liquid. For $h<0$ the two liquids exchange roles.
4. Profiles depend on $z$ alone, and equilibrium is the lowest free energy (mean-field theory).
5. The contact angle $\theta$ is measured through the $+$ liquid. In partial wetting, Young's equation holds on the flat wall:
$$\sigma_-=\sigma_++\gamma\cos\theta .$$

Here $\gamma$ is the liquid–liquid tension, and $\sigma_\pm$ is the excess energy per area of the wall against bulk liquid $\pm$. Two abbreviations are used:
$$s=\sqrt{2\kappa A},\qquad w=\frac{h}{s}.$$

## 2. From a profile to an integral over composition

For any profile, completing the square gives
$$\frac{\kappa}{2}\phi'^2+W=\frac12\left(\sqrt{\kappa}\,|\phi'|-\sqrt{2}\,\sqrt{W}\right)^2+\sqrt{2\kappa W}\,|\phi'| .$$

The square is not negative. A profile that connects $\phi_1$ to $\phi_2$ therefore costs at least
$$\left|\int_{\phi_1}^{\phi_2}\sqrt{2\kappa W}\,d\phi\right|=s\left|\int_{\phi_1}^{\phi_2}|1-\phi^2|\,d\phi\right| .$$

This bound can be approached as closely as desired. Choose $\delta>0$ and let $\phi$ run monotonically from $\phi_1$ to $\phi_2$ with $|\phi'|=\sqrt{2(W+\delta)/\kappa}$. The path has finite length, and its cost is
$$\left|\int_{\phi_1}^{\phi_2}\sqrt{\frac{\kappa}{2}}\,\frac{W+(W+\delta)}{\sqrt{W+\delta}}\,d\phi\right|\le\left|\int_{\phi_1}^{\phi_2}\sqrt{2\kappa(W+\delta)}\,d\phi\right| ,$$
because $W\le W+\delta$. As $\delta\to0$, the right-hand side tends to the lower bound. The bound is thus the minimum cost, understood as a limit where no single profile attains it.

For the free liquid–liquid interface the path runs from $-1$ to $+1$:
$$\boxed{\gamma=s\int_{-1}^{1}(1-\phi^2)\,d\phi=\frac43\sqrt{2\kappa A}}$$

The profile $\phi=\tanh(z/\ell)$ with $\ell=\kappa/s$ attains this value, since it satisfies $\kappa\phi'^2/2=W$.

## 3. Wall against the $+$ liquid

With $\phi_s$ held fixed, the lowest energy per area is
$$E_+(\phi_s)=s\left[\left|\int_{1}^{\phi_s}|1-\phi^2|\,d\phi\right|-w\phi_s\right].$$

For $\phi_s<1$ the slope is $-s(|1-\phi_s^2|+w)$, which is never positive, so the minimum does not lie below $1$. For $\phi_s>1$ the slope is $s(\phi_s^2-1-w)$. The minimum is therefore at $\phi_s=\sqrt{1+w}$. Inserting it gives
$$\frac{\sigma_+}{s}=\frac{\phi_s^3}{3}-\phi_s+\frac23-w\phi_s=\frac23\left[1-(1+w)^{3/2}\right],$$
where $(1+w)\phi_s=\phi_s^3$ was used.

## 4. Wall against the $-$ liquid

The path now ends at $-1$:
$$E_-(\phi_s)=s\left[\left|\int_{-1}^{\phi_s}|1-\phi^2|\,d\phi\right|-w\phi_s\right].$$

Its slope is

- $-s(\phi_s^2-1+w)$ for $\phi_s<-1$, which is negative;
- $s(1-\phi_s^2-w)$ for $-1<\phi_s<1$;
- $s(\phi_s^2-1-w)$ for $\phi_s>1$.

For $0<w<1$ there are two local minima, separated by a maximum at $\phi_s=+\sqrt{1-w}$.

**Dry state**, $\phi_s=-\sqrt{1-w}$. With $(1-w)\phi_s=\phi_s^3$,
$$\frac{\sigma_{\rm dry}}{s}=\phi_s-\frac{\phi_s^3}{3}+\frac23-w\phi_s=\frac23\left[1-(1-w)^{3/2}\right].$$

**Wet state**, $\phi_s=+\sqrt{1+w}$. The path crosses $\phi=+1$ on its way to $-1$, so its cost splits into two parts:
$$\sigma_{\rm wet}=\sigma_++\gamma .$$
The length spent near $\phi=1$ is the integral of $\sqrt{\kappa/[2(W+\delta)]}$ over $\phi$. It diverges as $\delta\to0$, because $W$ has a double zero there. The wall is then covered by a layer of $+$ liquid whose thickness grows without bound.

The equilibrium value $\sigma_-$ is the smaller of $\sigma_{\rm dry}$ and $\sigma_{\rm wet}$.

## 5. Contact angle

While the dry state is the lower one, Young's equation gives $\cos\theta=(\sigma_{\rm dry}-\sigma_+)/\gamma$, hence
$$\boxed{\cos\theta=\frac{(1+w)^{3/2}-(1-w)^{3/2}}{2}}$$

Call the right-hand side $C(w)$. Since $\sigma_{\rm dry}-\sigma_{\rm wet}=\gamma\,(C-1)$, the dry state is stable for $C<1$ and the wet state for $C>1$.

## 6. The wetting transition

The slope of $C$ is
$$C'(w)=\frac34\left(\sqrt{1+w}+\sqrt{1-w}\right)>0 .$$

With $C(0)=0$ and $C(1)=\sqrt2$, there is one crossing $C(w_c)=1$ between $0$ and $1$. To find it, square $(1+w)^{3/2}-(1-w)^{3/2}=2$:
$$2+6w^2-2(1-w^2)^{3/2}=4\quad\Rightarrow\quad 3w^2-1=(1-w^2)^{3/2}.$$

Squaring again and collecting terms gives
$$w^2\,(w^4+6w^2-3)=0 .$$

The root $w=0$ is excluded by $C(0)=0$. The crossing exists and must be a root, so it is the remaining positive one:
$$\boxed{w_c^2=2\sqrt3-3}$$

At $w_c$ the wall value $\phi_s$ jumps from $-\sqrt{1-w_c}$ to $+\sqrt{1+w_c}$. The two energy branches cross with different slopes because $C'(w_c)\neq0$. The transition is therefore first order. The dry state remains a local minimum of $E_-$ up to $w=1$, so it can persist as a metastable state for $w_c<w<1$.

## 7. Temperature dependence

The scaled parameters $A$, $\kappa$ and $h$ vary with temperature. To expose this, let $m$ be the unscaled composition, measured from its critical value, and take
$$f=-\frac a2(T_c-T)m^2+\frac{b\,m^4}{4}+\frac K2(\nabla m)^2,\qquad \text{wall energy}=-h_1m_s ,$$
with positive constants $a,b,K,h_1$ and $T<T_c$. Up to a constant, the first two terms equal $\frac b4(m^2-m_0^2)^2$ with $m_0^2=a(T_c-T)/b$. Setting $m=m_0\phi$ gives
$$A=\frac{b\,m_0^4}{4},\qquad \kappa=Km_0^2,\qquad h=h_1m_0 .$$

Then $s=\sqrt{Kb/2}\;m_0^3$, and
$$w=\frac{h_1}{\sqrt{Kb/2}\;m_0^2}=\frac{h_1\sqrt{2b/K}}{a\,(T_c-T)} .$$

As $T$ rises to $T_c$, $w$ grows without bound and must exceed $w_c$. For every $h_1>0$ there is thus a wet interval just below $T_c$. It begins at
$$\boxed{T_w=T_c-\frac{h_1\sqrt{2b/K}}{a\,w_c}}$$
provided this value is positive. Otherwise the model is wet at all temperatures below $T_c$. For $h_1=0$ one has $w=0$ and $\theta=\pi/2$, and no transition occurs.

## 8. Numerical illustration: a model Ga–Pb melt

Consider a model gallium–lead melt on a flat, inert, dielectric-coated wall. The melt is assumed to remain liquid and to separate into a Ga-rich and a Pb-rich liquid below $T_c$. Let $m$ be the lead mole fraction minus its critical value, assumed to be 0.5. The wall is assumed to favour the Pb-rich liquid. All parameters in this table are assumed, so the results belong to the model.

| Parameter | Assumed value |
|---|---|
| $T_c$ | 900 K |
| $a$ | 2 × 10⁶ J/(m³ K) |
| $b$ | 3 × 10⁹ J/m³ |
| $K$ | 2 × 10⁻¹⁰ J/m |
| $h_1$ | 0.02 J/m² |

At $T$ = 750 K the steps are as follows.

1. The bulk amplitude is $m_0$ = 0.316. The lead mole fractions of the two liquids are 0.184 and 0.816.
2. The interfacial tension is $\gamma=\frac43\sqrt{Kb/2}\,m_0^3$ = 23.1 mJ/m².
3. The wall parameter is $w$ = 0.365, below $w_c$ = 0.681. The wall is partially wet.
4. The contact angle follows from $\cos\theta$ = 0.545, so $\theta$ = 57.0 degrees, measured through the Pb-rich liquid.

On heating, the equilibrium transition occurs at $T_w$ = 820 K, which is 80.4 K below $T_c$. There the lead mole fraction at the wall jumps from 0.369 to 0.800, and the Pb-rich liquid forms a continuous layer between the wall and the Ga-rich liquid. The dry state remains a local minimum up to $w=1$, reached at 845 K.